# Injected Precursor Flow in a Double-Dilution Metal-Organic Line: test program

```python
"""
Double-dilution metal-organic line: injected precursor flow.

Result under test:
    J = I * S * p / (S * P + D * (P - p))
S = carrier flow through the bubbler, D = dilution flow (pure carrier),
I = total flow of mixture sent to the reactor, J = precursor part of I,
p = precursor vapour pressure, P = total pressure in the bubbler.
Flows are molar flows in sccm (0 C, 1 atm); pressures are in Torr.

The independent road is a time integration of the amounts of carrier and
precursor in two vessels, run until the flows are steady.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq


def pickup_flow(S, p, P):
    return S * p / (P - p)


def mixed_fraction(S, D, p, P):
    return S * p / (S * P + D * (P - p))


def simulate_line(S, D, I, p, P):
    """Steady precursor flows (leaving bubbler, injected) from balances."""
    capacity = 100.0      # gas held by each vessel at its set pressure, scc
    stiffness = 1.0e7     # valve and evaporation conductance, sccm

    def flows(state):
        c1, m1, c2, m2 = state
        n1, n2 = c1 + m1, c2 + m2
        evaporation = stiffness * (p / P - m1 / capacity)
        bubbler_out = stiffness * (n1 / capacity - 1.0)
        vent = stiffness * (n2 / capacity - 1.0)
        return n1, n2, evaporation, bubbler_out, vent

    def rates(time, state):
        c1, m1, c2, m2 = state
        n1, n2, evaporation, bubbler_out, vent = flows(state)
        leaving = I + vent
        return [S - bubbler_out * c1 / n1,
                evaporation - bubbler_out * m1 / n1,
                bubbler_out * c1 / n1 + D - leaving * c2 / n2,
                bubbler_out * m1 / n1 - leaving * m2 / n2]

    start = [capacity, 0.0, capacity, 0.0]
    run = solve_ivp(rates, (0.0, 400.0), start, method="Radau",
                    rtol=1e-8, atol=1e-10)
    assert run.success
    end = run.y[:, -1]
    n1, n2, evaporation, bubbler_out, vent = flows(end)
    return bubbler_out * end[1] / n1, I * end[3] / n2


# ---- inputs: round, rough values in the regime of cold trimethylgallium
S, D, I = 20.0, 180.0, 10.0
p, P, T = 70.0, 900.0, 273.0

# ---- flow formulas and shortcut errors against the simulated line
# Finite valve stiffness shifts the simulated flows by about 1e-5.
cases = [(S, D, p, P), (S, 0.0, p, P), (S, D, 450.0, P),
         (100.0, 100.0, 300.0, 760.0)]
for s, d, pv, pt in cases:
    sim_pickup, sim_injected = simulate_line(s, d, I, pv, pt)
    M_case = pickup_flow(s, pv, pt)
    assert abs(sim_pickup / M_case - 1) < 1e-4
    assert abs(sim_injected / (I * mixed_fraction(s, d, pv, pt)) - 1) < 1e-4
    high = I * M_case / (s + d) / sim_injected - 1
    low = I * (pv / pt) * s / (s + d) / sim_injected - 1
    assert abs(high - M_case / (s + d)) < 2e-4
    assert abs(low + (pv / pt) * d / (s + d)) < 2e-4
    if (s, d, pv, pt) == (S, D, p, P):
        J_simulated = sim_injected

# ---- logarithmic sensitivity to vapour pressure and to total pressure
sensitivity = P * (S + D) / (S * P + D * (P - p))
step = 0.01
up = simulate_line(S, D, I, p * np.exp(step), P)[1]
down = simulate_line(S, D, I, p * np.exp(-step), P)[1]
assert abs(np.log(up / down) / (2 * step) - sensitivity) < 2e-3
up = simulate_line(S, D, I, p, P * np.exp(step))[1]
down = simulate_line(S, D, I, p, P * np.exp(-step))[1]
assert abs(np.log(up / down) / (2 * step) + sensitivity) < 2e-3

# ---- worked example
M = pickup_flow(S, p, P)
total = S + M + D
x = mixed_fraction(S, D, p, P)
J = x * I
assert total > I
micromol_per_scc = const.atm * 1e-6 / (const.R * 273.15) * 1e6

# ---- neglected effect: thermal controller senses heat capacity
heat_ratio = 4.0          # rough molar ratio, precursor to hydrogen
I_true = I / (1 + x * (heat_ratio - 1))
I_root = brentq(lambda f: f * (1 - x) + f * x * heat_ratio - I, 0.1, 2 * I)
assert abs(I_true / I_root - 1) < 1e-9
change_controller = I_true / I - 1

# ---- neglected effect: bath temperature offset
k_eV = const.k / const.e
heat_eV, offset_K = 0.34, 0.5      # rough heat of vaporisation; assumed
p_warm = p * np.exp(heat_eV / k_eV * (1 / T - 1 / (T + offset_K)))
log_rise = quad(lambda t: heat_eV / (k_eV * t**2), T, T + offset_K)[0]
assert abs(np.log(p_warm / p) - log_rise) < 1e-9
change_bath = mixed_fraction(S, D, p_warm, P) / x - 1

# ---- neglected effects: gauge offset and incomplete saturation
gauge_error, shortfall = 0.01, 0.02     # assumed
change_gauge = mixed_fraction(S, D, p, P * (1 + gauge_error)) / x - 1
change_saturation = mixed_fraction(S, D, p * (1 - shortfall), P) / x - 1

# ---- neglected effect: non-ideal vapour and liquid under total pressure
# Equal fugacity of liquid and vapour; only precursor-precursor attraction
# is kept in the second virial coefficient.
virial, liquid_volume = -1.5e-3, 1.0e-4     # rough, m^3/mol
RT = const.R * T
p_Pa, P_Pa = p * const.torr, P * const.torr


def fugacity_mismatch(y):
    vapour = np.log(y * P_Pa) + virial * P_Pa * (2 * y - y**2) / RT
    liquid = (np.log(p_Pa) + virial * p_Pa / RT
              + liquid_volume * (P_Pa - p_Pa) / RT)
    return vapour - liquid


y_real = brentq(fugacity_mismatch, 0.5 * p / P, 2 * p / P)
first_order = (liquid_volume * (P_Pa - p_Pa) - virial * p_Pa) / RT
assert abs(np.log(y_real * P / p) - first_order) < 2e-3
change_nonideal = mixed_fraction(S, D, y_real * P, P) / x - 1

# ---- condensation check for a line at the bubbler's pressure
partial_pressure = x * P
assert partial_pressure < p

# ---- output
print("INPUTS (round, rough trimethylgallium/hydrogen regime)")
print(f"carrier flow S             {S:.0f} sccm")
print(f"dilution flow D            {D:.0f} sccm")
print(f"injection flow I           {I:.0f} sccm")
print(f"vapour pressure p          {p:.0f} Torr")
print(f"bubbler pressure P         {P:.0f} Torr")
print(f"bath temperature           {T:.0f} K")
print("RESULTS")
print(f"outlet fraction p/P        {p / P:.5f}")
print(f"pick-up M                  {M:.4f} sccm")
print(f"bubbler outflow S+M        {S + M:.4f} sccm")
print(f"mixed flow S+M+D           {total:.4f} sccm")
print(f"mixed fraction x           {x:.6f}")
print(f"injected precursor J       {J:.5f} sccm")
print(f"J from simulated line      {J_simulated:.5f} sccm")
print(f"1 sccm equals              {micromol_per_scc:.3f} micromol/min")
print(f"injected precursor J       {J * micromol_per_scc:.3f} micromol/min")
print(f"vent flow                  {total - I:.4f} sccm")
print(f"sensitivity dlnJ/dlnp      {sensitivity:.4f}")
print("SHORTCUTS: A = mixed flow S+D; B = vapour volume ignored")
print(f"J by A                     {I * M / (S + D):.5f} sccm")
print(f"J by B                     {I * p / P * S / (S + D):.5f} sccm")
for d in (0.0, 20.0, D, 1800.0):
    exact = mixed_fraction(S, d, p, P)
    err_A = M / (S + d) / exact - 1
    err_B = (p / P) * S / (S + d) / exact - 1
    print(f"D = {d:4.0f} sccm: error A {100 * err_A:.2f} %, "
          f"error B {100 * err_B:.2f} %")
print("NEGLECTED EFFECTS: change of J (rough or assumed inputs)")
print(f"heat-capacity ratio        {heat_ratio:.0f}")
print(f"  controller reading       {100 * change_controller:+.2f} %")
print(f"heat of vaporisation       {heat_eV:.2f} eV")
print(f"  bath warmer by {offset_K:.1f} K     {100 * change_bath:+.2f} %")
print(f"  true P higher by {100 * gauge_error:.0f} %    "
      f"{100 * change_gauge:+.2f} %")
print(f"  saturation short by {100 * shortfall:.0f} % "
      f"{100 * change_saturation:+.2f} %")
print(f"second virial coefficient  {virial * 1e6:.0f} cm3/mol")
print(f"liquid molar volume        {liquid_volume * 1e6:.0f} cm3/mol")
print(f"  non-ideal equilibrium    {100 * change_nonideal:+.2f} %")
print(f"partial pressure at 900 Torr line: {partial_pressure:.2f} Torr"
      if P == 900.0 else
      f"partial pressure in line at P: {partial_pressure:.2f} Torr")
print("no test failed")
```

Printed output:

```
INPUTS (round, rough trimethylgallium/hydrogen regime)
carrier flow S             20 sccm
dilution flow D            180 sccm
injection flow I           10 sccm
vapour pressure p          70 Torr
bubbler pressure P         900 Torr
bath temperature           273 K
RESULTS
outlet fraction p/P        0.07778
pick-up M                  1.6867 sccm
bubbler outflow S+M        21.6867 sccm
mixed flow S+M+D           201.6867 sccm
mixed fraction x           0.008363
injected precursor J       0.08363 sccm
J from simulated line      0.08363 sccm
1 sccm equals              44.615 micromol/min
injected precursor J       3.731 micromol/min
vent flow                  191.6867 sccm
sensitivity dlnJ/dlnp      1.0753
SHORTCUTS: A = mixed flow S+D; B = vapour volume ignored
J by A                     0.08434 sccm
J by B                     0.07778 sccm
D =    0 sccm: error A 8.43 %, error B 0.00 %
D =   20 sccm: error A 4.22 %, error B -3.89 %
D =  180 sccm: error A 0.84 %, error B -7.00 %
D = 1800 sccm: error A 0.09 %, error B -7.69 %
NEGLECTED EFFECTS: change of J (rough or assumed inputs)
heat-capacity ratio        4
  controller reading       -2.45 %
heat of vaporisation       0.34 eV
  bath warmer by 0.5 K     +2.88 %
  true P higher by 1 %    -1.06 %
  saturation short by 2 % -2.15 %
second virial coefficient  -1500 cm3/mol
liquid molar volume        100 cm3/mol
  non-ideal equilibrium    +1.16 %
partial pressure at 900 Torr line: 7.53 Torr
no test failed
```
